# Why the decay of hydrogen 2p is not exactly exponential: verification in Python

```python
"""
Result under test: the survival probability P(t) of the bare state
|2p, no photon> of hydrogen, coupled by p.A to 1s + one photon, starts as
1 - V t^2, is then nearly exponential, and ends as a power law t^-4.

Symbols (Hartree atomic units; energy zero = 1s with no photon):
  J(w) = C w / (1 + w^2/L^2)^4   coupling density, L = 3c/2
  V = integral of J              energy variance of the initial state
  w0 = 3/8, Gamma = 2 pi J(w0)   transition energy and decay rate
  Sigma(z) = integral J(w)/(z-w) self-energy; sheet 2 is its continuation
                                 from above through the cut w > 0
  b                              loss in excess of Gamma t soon after the start
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import roots_legendre

mp.mp.dps = 30


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def self_energy(z, C, L, sheet=1):
    q = mp.mpmathify(z) / L
    D = 1 + q * q
    log_term = mp.log(-q)
    if sheet == 2:
        log_term -= 2j * mp.pi
    return C * L * ((q * log_term - mp.pi / 2) / D**4
                    + (q / 2 + mp.pi / 4) / D**3
                    + (q / 4 + mp.pi / 16) / D**2
                    + (q / 6 + mp.pi / 32) / D)


def find_pole(Eb, C, L, start_width):
    z = mp.mpc(Eb, -start_width)
    for _ in range(100):
        z = Eb + self_energy(z, C, L, 2)
    slope = mp.diff(lambda y: self_energy(y, C, L, 2), z)
    return z, 1 / (1 - slope)


def cut_amplitude(t, Eb, C, L, upper):
    def integrand(u):
        z = mp.mpc(0, -u / t)
        density = C * z / (1 + (z / L)**2)**4
        g1 = 1 / (z - Eb - self_energy(z, C, L, 1))
        g2 = 1 / (z - Eb - self_energy(z, C, L, 2))
        return mp.exp(-u) * density * g1 * g2
    return -1j / t * mp.quad(integrand, [mp.mpf('1e-15'), 1, 5, 15, upper])


def diagonalized_amplitude(density, Eb, low, high, times, n):
    """Survival amplitude from a Hamiltonian matrix with n photon modes."""
    x, w = roots_legendre(n)
    freq = low + (high - low) * (x + 1) / 2
    w = w * (high - low) / 2
    H = np.diag(np.concatenate(([Eb], freq)))
    H[0, 1:] = H[1:, 0] = np.sqrt(w * density(freq))
    energy, vec = np.linalg.eigh(H)
    weight = vec[0]**2
    return np.array([np.sum(weight * np.exp(-1j * energy * t)) for t in times])


# ---------- hydrogen parameters ----------
c = 1 / const.fine_structure
t_au = const.physical_constants['atomic unit of time'][0]
w0 = 3 / 8
a = 3 / 2
L = a * c
C = 4 / (3 * np.pi * c**3 * a**8)


def J(w):
    return C * w / (1 + (w / L)**2)**4


Gamma = 2 * np.pi * J(w0)
V = 2 / (9 * np.pi * c * a**6)

# ---------- matrix element: quadrature with p acting on 2p ----------
xr, wr = roots_legendre(240)
r, wr = 30 * (xr + 1), 30 * wr
mu, wm = roots_legendre(120)
R, MU = np.meshgrid(r, mu, indexing='ij')
W = np.outer(wr, wm)
for k in (w0 / c, 1.0, 3.0):
    f = R**2 * np.exp(-1.5 * R) * np.cos(k * R * MU)
    f = f * (1 - R * (1 - MU**2) / 4)
    numeric = 2 * np.pi * np.sum(W * f) / (4 * np.pi * np.sqrt(2))
    assert close(numeric, np.sqrt(2) / (a**2 + k**2)**2, 1e-7)

# ---------- rate from the length-form dipole, by quadrature ----------
dipole = np.sum(wr * r**4 * np.exp(-1.5 * r)) / (3 * np.sqrt(2))
rate_length = 4 * w0**3 * dipole**2 / (3 * c**3)
assert close(Gamma, rate_length, 1e-4)   # retardation is of order (w0/c)^2

# ---------- variance from an explicit sum over modes of a box ----------
dk = 0.1
axis = dk * (np.arange(-60, 60) + 0.5)   # antiperiodic box, no k = 0 mode
KX, KY, KZ = np.meshgrid(axis, axis, axis, indexing='ij', sparse=True)
k2 = KX**2 + KY**2 + KZ**2
box_volume = (2 * np.pi / dk)**3
V_box = np.sum(2 * np.pi / (box_volume * c * np.sqrt(k2))
               * (1 - KZ**2 / k2) * 2 / (a**2 + k2)**4)
assert close(V_box, V, 5e-3)             # finite mode spacing
del k2

# ---------- early loss of population, lowest order in the coupling ----------
dw = 1e-3
w_grid = (np.arange(4_000_000) + 0.5) * dw
J_grid = J(w_grid)
early_times = [1e-4, 1e-3, 1e-2, 1.0, 100.0]
loss = [t**2 * dw * np.sum(J_grid * np.sinc((w_grid - w0) * t
                                          / (2 * np.pi))**2)
        for t in early_times]
b_formula = 2 * C * (np.log(L / w0) - 23 / 12)
assert close(loss[0], V * early_times[0]**2, 1e-3)
assert close(loss[-1] - Gamma * early_times[-1], b_formula, 0.01)
assert loss[0] < Gamma * early_times[0]
assert loss[2] > Gamma * early_times[2]
del w_grid, J_grid

# ---------- closed self-energy against its defining integral ----------
Cm, Lm, Em = 0.1, 3.0, 1.15              # strongly coupled model, same J shape
for z in (mp.mpf('-0.7'), mp.mpc(1, 2)):
    direct = mp.quad(lambda w: Cm * w / (1 + (w / Lm)**2)**4 / (z - w),
                     [0, 1, 3, 10, 40, mp.inf])
    assert close(direct, self_energy(z, Cm, Lm), 1e-9)

# ---------- pole plus cut against diagonalization ----------
model_times = [0.003, 20.0, 40.0, 60.0, 80.0, 95.0]
amp = diagonalized_amplitude(lambda w: Cm * w / (1 + (w / Lm)**2)**4,
                             Em, 0, 30, model_times, 1600)
assert close((1 - abs(amp[0])**2) / model_times[0]**2, Cm * Lm**2 / 6, 1e-3)
zm, Zm = find_pole(Em, Cm, Lm, 0.01)
worst = 0.0
for t, exact in zip(model_times[1:], amp[1:]):
    total = Zm * mp.exp(-1j * zm * t) + cut_amplitude(t, Em, Cm, Lm, 30)
    worst = max(worst, float(abs(total - exact) / abs(exact)))
assert worst < 1e-4
power_pA = 2 * np.log(abs(amp[5] / amp[4])) / np.log(95 / 80)
assert abs(power_pA + 4) < 0.15          # residual pole term and 1/t terms

# ---------- cubic threshold, as for the length form ----------
C3, E3 = 0.2, 2.0                        # density C3 w^3 exp(-w)


def cubic_self_energy_sheet2(z):
    return C3 * (-(2 + z + z * z)
                 + z**3 * mp.exp(-z) * (mp.ei(z) - 1j * mp.pi))


amp3 = diagonalized_amplitude(lambda w: C3 * w**3 * np.exp(-w),
                              E3, 0, 30, [90.0, 130.0], 1600)
z3 = mp.findroot(lambda z: z - E3 - cubic_self_energy_sheet2(z),
                 mp.mpc(1.15, -0.3))
Z3 = 1 / (1 - mp.diff(cubic_self_energy_sheet2, z3))
pole_share = float(abs(Z3) * mp.exp(z3.imag * 90) / abs(amp3[0]))
assert z3.imag < 0 and pole_share < 0.01  # the pole term has died out
power_len = 2 * np.log(abs(amp3[1] / amp3[0])) / np.log(130 / 90)
E3_threshold = E3 - 2 * C3               # integral of J/w is 2 C3
assert abs(power_len + 8) < 0.15
assert close(abs(amp3[1]), 6 * C3 / (E3_threshold**2 * 130**4), 0.03)

# ---------- is the threshold the cause of the tail? ----------


def smooth_density(w):
    return 0.12 * w**2 * np.exp(-(w / 3)**2)


no_floor = abs(diagonalized_amplitude(smooth_density, 2.0, -15, 15,
                                      [15.0, 30.0, 45.0, 130.0], 1200))
with_floor = abs(diagonalized_amplitude(smooth_density, 2.0, 0, 15,
                                        [130.0, 170.0], 1200))
rate_a = 2 * np.log(no_floor[0] / no_floor[1]) / 15
rate_b = 2 * np.log(no_floor[1] / no_floor[2]) / 15
power_floor = 2 * np.log(with_floor[1] / with_floor[0]) / np.log(170 / 130)
assert close(rate_a, rate_b, 1e-3)
assert abs(power_floor + 6) < 0.15
assert with_floor[0] > 100 * no_floor[3]

# ---------- hydrogen: pole, cut and their crossing ----------
Eb = w0 - self_energy(mp.mpf(w0), C, L).real
assert Eb + self_energy(mp.mpf('-1e-25'), C, L).real > 0   # no bound state
zp, Z = find_pole(Eb, C, L, 1e-12)
assert close(-2 * zp.imag, Gamma, 1e-6)
assert close(zp.real, w0, 1e-10)
b_pole = float(1 - abs(Z)**2)
assert close(b_pole, b_formula, 0.01)    # formula drops terms of order w0/L


def log_ratio(x):
    t = x / Gamma
    pole_log = mp.log(abs(Z)) + zp.imag * t
    return pole_log - mp.log(abs(cut_amplitude(t, Eb, C, L, 70)))


x_cross = float(mp.findroot(log_ratio, (120, 130), tol=1e-18))
t_cross = x_cross / Gamma
tail_cross = float(abs(cut_amplitude(t_cross, Eb, C, L, 70)))
# the simple tail formula drops a relative retardation term 4 (w0/L)^2
assert close(tail_cross, Gamma / (2 * np.pi * w0**3 * t_cross**2), 3e-5)

x_simple, x_length = 100.0, 200.0
for _ in range(200):
    x_simple = 2 * np.log(2 * np.pi * x_simple**2 * (w0 / Gamma)**3)
    x_length = 2 * np.log(np.pi / 3 * x_length**4 * (w0 / Gamma)**5)
assert close(x_simple, x_cross, 1e-5)

# ---------- output ----------
print(f"speed of light c = {c:.4f} a.u.")
print(f"transition energy w0 = {w0:.4f} hartree")
print(f"cutoff L = 3c/2 = {L:.2f} hartree")
print(f"coupling constant C = {C:.4e} (dimensionless)")
print(f"dipole element <1s|z|2p> = {dipole:.5f} bohr")
print(f"decay rate Gamma = {Gamma:.5e} a.u.")
print(f"lifetime 1/Gamma = {1 / Gamma:.4e} a.u.")
print(f"lifetime 1/Gamma = {t_au / Gamma * 1e9:.4f} ns")
print(f"Gamma/w0 = {Gamma / w0:.4e}")
print(f"variance V = {V:.4e} hartree^2")
print(f"variance from box-mode sum = {V_box:.4e} hartree^2")
print(f"1/sqrt(V) = {V**-0.5:.2f} a.u.")
print(f"time scale of quadratic start 1/L = {1 / L:.3e} a.u.")
print(f"time scale of quadratic start 1/L = {t_au / L:.3e} s")
print(f"V t^2 = Gamma t at t = {Gamma / V:.3e} a.u.")
for t, value in zip(early_times, loss):
    print(f"t = {t:.0e} a.u.: loss {value:.4e},"
          f" loss/(Gamma t) {value / (Gamma * t):.4f}")
print(f"excess loss b from pole = {b_pole:.4e}")
print(f"excess loss b from formula = {b_formula:.4e}")
for x in (1, 10, 50, 100, 150):
    ratio = float(mp.exp(-log_ratio(mp.mpf(x))))
    print(f"|cut/pole| amplitude at {x} lifetimes = {ratio:.3e}")
print(f"crossing, p.A coupling = {x_cross:.2f} lifetimes")
print(f"crossing, p.A coupling = {t_cross * t_au * 1e9:.1f} ns")
print(f"tail probability at crossing = {tail_cross**2:.3e}")
print(f"crossing, length coupling = {x_length:.2f} lifetimes")
print(f"model: C = {Cm}, L = {Lm}, E_b = {Em} (model units)")
print(f"model: width from pole = {float(-2 * zm.imag):.4f}")
print(f"model: worst pole+cut relative error = {worst:.1e}")
print(f"model: power of P, linear threshold = {power_pA:.3f}")
print(f"cubic model: width from pole = {float(-2 * z3.imag):.4f}")
print(f"cubic model: pole share of |A(90)| = {pole_share:.1e}")
print(f"cubic model: power of P = {power_len:.3f}")
print(f"no nearby floor: rate for t = 15 to 30 = {rate_a:.5f}")
print(f"no nearby floor: rate for t = 30 to 45 = {rate_b:.5f}")
print(f"no nearby floor: |A(130)| = {no_floor[3]:.1e} (band edge or rounding)")
print(f"with floor: |A(130)| = {with_floor[0]:.3e}")
print(f"with floor: power of P = {power_floor:.3f}")
print("finished without a failed check")
```

Printed output:

```
speed of light c = 137.0360 a.u.
transition energy w0 = 0.3750 hartree
cutoff L = 3c/2 = 205.55 hartree
coupling constant C = 6.4351e-09 (dimensionless)
dipole element <1s|z|2p> = 0.74494 bohr
decay rate Gamma = 1.51621e-08 a.u.
lifetime 1/Gamma = 6.5954e+07 a.u.
lifetime 1/Gamma = 1.5953 ns
Gamma/w0 = 4.0432e-08
variance V = 4.5316e-05 hartree^2
variance from box-mode sum = 4.5235e-05 hartree^2
1/sqrt(V) = 148.55 a.u.
time scale of quadratic start 1/L = 4.865e-03 a.u.
time scale of quadratic start 1/L = 1.177e-19 s
V t^2 = Gamma t at t = 3.346e-04 a.u.
t = 1e-04 a.u.: loss 4.5316e-13, loss/(Gamma t) 0.2989
t = 1e-03 a.u.: loss 4.5237e-11, loss/(Gamma t) 2.9836
t = 1e-02 a.u.: loss 3.8870e-09, loss/(Gamma t) 25.6360
t = 1e+00 a.u.: loss 7.2042e-08, loss/(Gamma t) 4.7514
t = 1e+02 a.u.: loss 1.5726e-06, loss/(Gamma t) 1.0372
excess loss b from pole = 5.6334e-08
excess loss b from formula = 5.6498e-08
|cut/pole| amplitude at 1 lifetimes = 1.734e-23
|cut/pole| amplitude at 10 lifetimes = 1.561e-23
|cut/pole| amplitude at 50 lifetimes = 3.030e-16
|cut/pole| amplitude at 100 lifetimes = 5.454e-06
|cut/pole| amplitude at 150 lifetimes = 1.745e+05
crossing, p.A coupling = 125.14 lifetimes
crossing, p.A coupling = 199.6 ns
tail probability at crossing = 4.513e-55
crossing, length coupling = 213.23 lifetimes
model: C = 0.1, L = 3.0, E_b = 1.15 (model units)
model: width from pole = 0.5564
model: worst pole+cut relative error = 1.1e-07
model: power of P, linear threshold = -4.008
cubic model: width from pole = 0.5845
cubic model: pole share of |A(90)| = 4.2e-04
cubic model: power of P = -7.993
no nearby floor: rate for t = 15 to 30 = 0.74186
no nearby floor: rate for t = 30 to 45 = 0.74186
no nearby floor: |A(130)| = 3.8e-14 (band edge or rounding)
with floor: |A(130)| = 5.118e-08
with floor: power of P = -5.996
finished without a failed check
```
